Dear colleague,

You asked what resistance the solution puts in series with a small disc electrode, how the current spreads over the disc, and what a reference probe beside it senses. I take your wafer test structure as the model: a round metal pad, flush with the surrounding dielectric, under acetonitrile containing a dilute salt. The derivation uses the geometry and the premises below, and the numbers come at the end.

## Premises and conventions

Let the disc have radius $a$ and lie in the plane $z=0$, centred on the axis $r=0$ of cylindrical coordinates. I assume the following.

1. The solution fills the half-space $z>0$ and has uniform conductivity $\kappa$. Its composition is uniform, so the current density obeys Ohm's law, $\mathbf i=-\kappa\nabla\phi$, where $\phi$ is the potential in the solution.
2. No charge accumulates in the bulk of the solution, so $\nabla\cdot\mathbf i=0$.
3. The solution just outside the disc has the uniform potential $\phi_0>0$. This is the condition that defines the *primary* distribution.
4. The plane outside the disc is insulating: $\partial\phi/\partial z=0$ at $z=0$, $r>a$.
5. The counter electrode is infinitely far away, and $\phi\to0$ there.

Current is counted positive when it flows from the disc into the solution. Premises 1 and 2 combine to Laplace's equation,

$$\nabla^2\phi=0 .$$

I also require $\phi$ to be bounded. With $\rho=\sqrt{r^2+z^2}$, it must fall at least as fast as $1/\rho$ at large distance, and its gradient at least as fast as $1/\rho^2$. At a small distance $s$ from the rim, the gradient may grow no faster than $s^{-1/2}$. These conditions will make the solution unique.

## Coordinates that fit the disc

The boundary condition changes type at the rim. Oblate spheroidal coordinates put the two parts of the plane on two different coordinate surfaces:

$$r=a\sqrt{(1+\xi^2)(1-\eta^2)},\qquad z=a\,\xi\eta,\qquad \xi\ge0,\quad 0\le\eta\le1 .$$

Setting $\xi=0$ gives $z=0$ and $r=a\sqrt{1-\eta^2}\le a$, which is the disc. Setting $\eta=0$ gives $z=0$ and $r=a\sqrt{1+\xi^2}\ge a$, which is the insulator. Setting $\eta=1$ gives the axis, with $z=a\xi$.

To write Laplace's equation in these coordinates we need the scale factors. The derivatives are

$$\frac{\partial r}{\partial\xi}=a\xi\sqrt{\frac{1-\eta^2}{1+\xi^2}},\quad \frac{\partial z}{\partial\xi}=a\eta,\quad \frac{\partial r}{\partial\eta}=-a\eta\sqrt{\frac{1+\xi^2}{1-\eta^2}},\quad \frac{\partial z}{\partial\eta}=a\xi .$$

The sum of products $\partial_\xi r\,\partial_\eta r+\partial_\xi z\,\partial_\eta z=-a^2\xi\eta+a^2\xi\eta$ vanishes, so the coordinates are orthogonal. Adding squares gives

$$h_\xi=a\sqrt{\frac{\xi^2+\eta^2}{1+\xi^2}},\qquad h_\eta=a\sqrt{\frac{\xi^2+\eta^2}{1-\eta^2}},\qquad h_\theta=r ,$$

where $\theta$ is the angle about the axis. For a potential independent of $\theta$, the Laplacian in orthogonal coordinates is

$$\nabla^2\phi=\frac{1}{h_\xi h_\eta h_\theta}\left[\frac{\partial}{\partial\xi}\left(\frac{h_\eta h_\theta}{h_\xi}\frac{\partial\phi}{\partial\xi}\right)+\frac{\partial}{\partial\eta}\left(\frac{h_\xi h_\theta}{h_\eta}\frac{\partial\phi}{\partial\eta}\right)\right].$$

Here $h_\eta h_\theta/h_\xi=a(1+\xi^2)$, $h_\xi h_\theta/h_\eta=a(1-\eta^2)$ and $h_\xi h_\eta h_\theta=a^3(\xi^2+\eta^2)$. Laplace's equation therefore becomes

$$\frac{\partial}{\partial\xi}\left[(1+\xi^2)\frac{\partial\phi}{\partial\xi}\right]+\frac{\partial}{\partial\eta}\left[(1-\eta^2)\frac{\partial\phi}{\partial\eta}\right]=0 .$$

## The potential

The disc is the surface $\xi=0$, and the far region is $\xi\to\infty$. Both carry constant potentials, so I try a potential that depends on $\xi$ alone. The second term drops out, and one integration gives

$$(1+\xi^2)\frac{d\phi}{d\xi}=B ,$$

with $B$ constant. A second integration gives $\phi=A+B\arctan\xi$. The disc condition sets $A=\phi_0$. Since $\arctan\xi\to\pi/2$ far away, the condition there sets $B=-2\phi_0/\pi$. Hence

$$\boxed{\;\phi=\phi_0\left[1-\frac{2}{\pi}\arctan\xi\right]\;}$$

The insulator remains to be checked. On $\eta=0$ with $\xi>0$, the normal derivative is

$$\frac{\partial\phi}{\partial z}=\frac{1}{h_\eta}\frac{\partial\phi}{\partial\eta}=\frac{1}{a\xi}\frac{\partial\phi}{\partial\eta}=0 ,$$

because $\phi$ does not depend on $\eta$. All the boundary conditions are met.

## Why no other potential will do

First, the trial solution must belong to the class admitted above. The magnitude of its gradient is

$$|\nabla\phi|=\frac{1}{h_\xi}\left|\frac{d\phi}{d\xi}\right|=\frac{2\phi_0}{\pi a\sqrt{(1+\xi^2)(\xi^2+\eta^2)}} .$$

In a plane through the axis, let $s$ and $s'$ be the distances from a point to the near and far points of the rim. Then

$$s^2s'^2=(r^2+z^2+a^2)^2-4a^2r^2=a^4(\xi^2+\eta^2)^2 ,$$

where the last step inserts the coordinates and $r^2+z^2=a^2(1+\xi^2-\eta^2)$. Thus $a^2(\xi^2+\eta^2)=ss'$. Near the rim $s'\to2a$, so the gradient grows as $s^{-1/2}$, as allowed.

Far away, $a^2\xi^2=\rho^2-a^2+a^2\eta^2\ge\rho^2-a^2$. The potential equals $(2\phi_0/\pi)\arctan(1/\xi)$, which is at most $2\phi_0/(\pi\xi)$, and the gradient is at most $2\phi_0/(\pi a\xi^2)$. Both decay as required.

Now let $u$ be the difference between two admitted solutions. Take the region inside a large hemisphere of radius $\rho$, with a thin tube of radius $s$ around the rim removed. Since $\nabla^2u=0$, Green's identity gives

$$\int|\nabla u|^2\,dV=\oint u\,\frac{\partial u}{\partial n}\,dS .$$

On the disc $u=0$, and on the insulator $\partial u/\partial n=0$. The hemisphere has an area proportional to $\rho^2$, so its contribution is bounded by a multiple of $\rho^{-1}\rho^{-2}\rho^2=\rho^{-1}$. The tube has an area proportional to $s$, so its contribution is bounded by a multiple of $s^{-1/2}s=s^{1/2}$. Both vanish as $\rho\to\infty$ and $s\to0$. Hence $\nabla u=0$ everywhere, $u$ is constant, and its value on the disc makes it zero. The boxed potential is the unique one.

## Current distribution and resistance

On the disc $\xi=0$ and $\eta=\sqrt{1-r^2/a^2}$. The direction of increasing $\xi$ is the direction of increasing $z$, and $h_\xi=a\eta$. The local current density is therefore

$$i(r)=-\kappa\left.\frac{1}{a\eta}\frac{d\phi}{d\xi}\right|_{\xi=0}=\frac{2\kappa\phi_0}{\pi\sqrt{a^2-r^2}} .$$

The total current is the integral over rings of area $2\pi r\,dr$:

$$I=\int_0^a i(r)\,2\pi r\,dr=4\kappa\phi_0\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}}=4\kappa\phi_0\left[-\sqrt{a^2-r^2}\right]_0^a=4\kappa a\phi_0 .$$

The primary resistance, from the disc to the far counter electrode, is

$$\boxed{\;R=\frac{\phi_0}{I}=\frac{1}{4\kappa a}\;}$$

The average density is $i_{\rm avg}=I/(\pi a^2)=4\kappa\phi_0/(\pi a)$. Dividing the local density by it gives

$$\boxed{\;\frac{i(r)}{i_{\rm avg}}=\frac12\left(1-\frac{r^2}{a^2}\right)^{-1/2}\;}$$

The centre carries half the average density. The density diverges at the rim, but the total current is finite.

To see how much current the outer part takes, integrate from $r$ to $a$ instead of from zero. The fraction of $I$ leaving the disc outside radius $r$ is $\sqrt{1-r^2/a^2}$. It equals one half at $r=\sqrt3\,a/2$. The ring beyond that radius has one quarter of the area and delivers half the current.

## A check by adding point sources

The same result can be tested by a different route. A point source of current $dI$ on an insulating plane spreads evenly over hemispheres of area $2\pi s^2$, where $s$ now denotes the distance from the source. Its potential is $dI/(2\pi\kappa s)$. Summing over the rings of the disc gives the potential on the axis at height $z$:

$$\phi(0,z)=\int_0^a\frac{i(r)\,2\pi r\,dr}{2\pi\kappa\sqrt{r^2+z^2}}=\frac{2\phi_0}{\pi}\int_0^a\frac{r\,dr}{\sqrt{a^2-r^2}\,\sqrt{r^2+z^2}} .$$

With $t=\sqrt{a^2-r^2}$, so that $r\,dr=-t\,dt$, the integral becomes

$$\int_0^a\frac{dt}{\sqrt{a^2+z^2-t^2}}=\arcsin\frac{a}{\sqrt{a^2+z^2}}=\arctan\frac{a}{z} .$$

Hence $\phi(0,z)=(2\phi_0/\pi)\arctan(a/z)=\phi_0[1-(2/\pi)\arctan(z/a)]$ for $z>0$. This is the boxed potential on the axis, where $\xi=z/a$. A wrong factor in the current density would have spoiled the agreement.

## What your reference probe senses

Put an ideal point probe on the insulator at radius $r\ge a$. It draws no current and does not disturb the field. I define the sensed resistance as the potential difference between the solution at the disc and the solution at the probe, divided by the total current:

$$R(r)=\frac{\phi_0-\phi(r,0)}{I} .$$

On the insulator $r=a\sqrt{1+\xi^2}$, so $\xi=\sqrt{r^2/a^2-1}$. An angle whose tangent is this $\xi$ has cosine $1/\sqrt{1+\xi^2}=a/r$. Therefore

$$\arctan\xi=\arccos\frac ar=\frac\pi2-\arcsin\frac ar,\qquad \phi(r,0)=\frac{2\phi_0}{\pi}\arcsin\frac ar .$$

Inserting this and $I=4\kappa a\phi_0$ gives

$$\boxed{\;R(r)=\frac{1}{4\kappa a}\left[1-\frac2\pi\arcsin\frac ar\right],\qquad r\ge a\;}$$

At the rim $R(a)=0$, and far away $R(r)\to R$. At $r=2a$ the arcsine is $\pi/6$, so the probe senses $2R/3$. The part of $R$ that a probe at $r$ leaves out is the fraction $f=(2/\pi)\arcsin(a/r)$. Solving for the radius gives

$$r=\frac{a}{\sin(\pi f/2)} ,$$

which tells you where to put the probe for a chosen $f$.

## The cell time constant

Suppose now that the interface passes no faradaic current and acts as a thin capacitor with uniform, constant capacitance $C$ per unit area. The cell starts at rest. At $t=0$ the potential of the metal is stepped by $V>0$ relative to the far counter electrode, whose own interfacial potential stays fixed. Let $v(r,t)$ be the change of the potential drop across the disc's interface, and let $\phi$ be the change of potential in the solution. On the disc

$$V=v(r,t)+\phi(r,0,t),\qquad C\,\frac{\partial v}{\partial t}=i(r,t) .$$

A finite current density needs time to charge the capacitor, so $v=0$ just after the step. The solution at the disc then has the uniform potential $\phi_0=V$, which is premise 3. The initial current is thus $I_0=V/R=4\kappa aV$, with the primary distribution.

In the final state of rest no current flows, $\phi=0$ throughout the solution, and $v=V$. The charge delivered is $Q=\pi a^2CV$. The cell time constant is the ratio

$$\boxed{\;\tau=\frac{Q}{I_0}=R\,\pi a^2C=\frac{\pi aC}{4\kappa}\;}$$

It is the time in which the initial current, if held constant, would deliver the final charge.

The transient is not the single exponential $v=V(1-e^{-t/\tau})$. That form would start with the slope $V/\tau$ at every radius, whereas the primary current density gives

$$\left.\frac{\partial v}{\partial t}\right|_{t=0^+}=\frac{i(r)}{C}=\frac{V}{2\tau}\left(1-\frac{r^2}{a^2}\right)^{-1/2} .$$

The centre starts at half the slope $V/\tau$. Since $v$ grows unevenly, $V-v$ does not stay uniform over the disc, and premise 3 ceases to hold after the first instant. In this charging experiment, the formulas for $R(r)$ and $i/i_{\rm avg}$ therefore apply at $t=0^+$.

## Numbers for your pad

Take a pad of diameter 10 µm, so that $a$ = 5.00 µm. For the acetonitrile solution I use an assumed conductivity of 0.02 S/m, and for the interface an assumed capacitance of 0.1 F/m². The results belong to this model cell.

The primary resistance is $R=1/(4\kappa a)$ = 2.50 MΩ. The cell time constant is $\tau=\pi aC/(4\kappa)$ = 19.6 µs.

For a step of 10 mV, the initial current is $V/R$ = 4.00 nA. The average current density is then 50.9 A/m², and the density at the centre is 25.5 A/m².

Let the probe sit on the dielectric, 20 µm from the centre of the pad. It senses $R(r)$ = 2.10 MΩ, which is the fraction 0.839 of the primary resistance. Just after the step, the solution at the probe has moved by 1.61 mV, and the remaining 8.39 mV lies between the disc and the probe. For the probe to leave out one tenth of $R$, place it at $r=a/\sin(\pi/20)$ = 32.0 µm from the centre.